# Donor decay by Förster and Dexter transfer to random, fixed acceptors: a numerical check

```python
# Donor survival among static, independently placed acceptors (density n, dimension d):
#   S(t) = exp(-t/tau - F),  F = n * Int d^dR (1 - exp(-k(R) t)),  T = t/tau.
# Multipole k = (R0/R)^s/tau, s>d:  F = n V_d R0^d Gamma(1-d/s) T^(d/s), V_d = unit-ball volume.
# Exchange k = k0 exp(-2R/L), z = k0 t:  F = n V_d (L/2)^d g_d(z),
#   g_3 -> Lam^3 + (pi^2/2) Lam + 2 zeta(3), Lam = ln z + Euler gamma, error < 6 exp(-z)/z^3.
# a = closest approach, K = total transfer rate of one configuration, kappa = orientation factor.
# Rydberg atomic units: hbar = 1, e^2 = 2, bohr, time hbar/Ry.
import numpy as np
import mpmath as mp
from math import factorial, comb
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, gammainc, erfcx, erfcinv

mp.mp.dps = 50
rng = np.random.default_rng(12345)
pi, euler, zeta3 = np.pi, float(mp.euler), float(mp.zeta(3))
t_unit = sc.hbar / sc.physical_constants['Rydberg constant times hc in J'][0]
bohr = sc.physical_constants['Bohr radius'][0]
def Q(f, lo, hi): return quad(f, lo, hi, epsabs=0, epsrel=1e-10, limit=300)[0]
def ball(d): return pi**(d/2) / gamma(1 + d/2)
def unit(v): return v / np.linalg.norm(v, axis=-1, keepdims=True)

vol = 1.0                                   # ball volume built slice by slice
for d in (1, 2, 3):
    vol *= Q(lambda th: np.cos(th)**d, -pi/2, pi/2)
    assert abs(vol/ball(d) - 1) < 1e-9

# ---- multipole couplings from explicit point charges
def cluster(kind, axis, h):
    if kind == 'dip': return [(1, axis*h/2), (-1, -axis*h/2)]
    return [(1, axis*h), (-2, 0*axis), (1, -axis*h)]
def coulomb(A, B, Rv): return sum(2*qa*qb/np.linalg.norm(Rv + rb - ra) for qa, ra in A for qb, rb in B)
for _ in range(20):
    dd, aa, rr = unit(rng.normal(size=(3, 3)))
    kap = dd@aa - 3*(dd@rr)*(aa@rr)
    V = coulomb(cluster('dip', dd, 0.1), cluster('dip', aa, 0.1), 20*rr)
    assert abs(V*20**3/(2*0.1**2) - kap) < 1e-3       # next order ~ (0.1/20)^2
ez = np.array([0., 0., 1.])
for k1, k2, s in (('dip', 'dip', 6), ('dip', 'quad', 8), ('quad', 'quad', 10)):
    A, B = cluster(k1, ez, 0.2), cluster(k2, ez, 0.2)
    assert abs(2*np.log2(coulomb(A, B, 20*ez)/coulomb(A, B, 40*ez)) - s) < 1e-2

# ---- power law: quadrature of the definition (variable ln R) against closed forms
tau, R0, a = 1e8, 60.0, 10.0
dens = {1: 1e-2, 2: 1e-4, 3: 1e-6}
def F_quad(n, d, s, T, rmin=None, rmax=None):
    f = lambda y: -d*np.exp(d*y)*np.expm1(-T*(R0*np.exp(-y))**s)
    mid = np.log(R0) + np.log(T)/s
    lo = mid - 40 if rmin is None else np.log(rmin)
    mid = max(mid, lo)
    hi = mid + 60/(s - d) if rmax is None else np.log(rmax)
    return n*ball(d)*((Q(f, lo, mid) if mid > lo else 0.0) + Q(f, mid, hi))
def F_pow(n, d, s, T): return n*ball(d)*R0**d*gamma(1 - d/s)*T**(d/s)
def F_core(n, d, s, T):
    u = T*(R0/a)**s
    return n*ball(d)*a**d*(u**(d/s)*gammainc(1 - d/s, u)*gamma(1 - d/s) + np.expm1(-u))
for d, s in ((1, 6), (2, 6), (3, 6), (3, 8), (3, 10), (2, 3), (1.5, 6)):
    n = 1/R0**d
    for T in (1e-3, 0.3, 20.0):
        assert abs(F_quad(n, d, s, T)/F_pow(n, d, s, T) - 1) < 1e-7
    core = n*ball(d)*a**d
    for u in (1e-3, 0.5, 3.0, 1e3):
        T = u*(a/R0)**s
        assert abs(F_quad(n, d, s, T, rmin=a)/F_core(n, d, s, T) - 1) < 1e-7
    T = 1e-3*(a/R0)**s
    assert abs(F_quad(n, d, s, T, rmin=a)/(T*n*d*ball(d)*R0**s*a**(d-s)/(s-d)) - 1) < 1e-3
    T = 3*(a/R0)**s
    assert 0 < F_quad(n, d, s, T, rmin=a) - (F_pow(n, d, s, T) - core) < core*np.exp(-3)
growth = F_quad(1e-6, 3, 3, 1.0, rmax=200*R0) - F_quad(1e-6, 3, 3, 1.0, rmax=100*R0)
assert abs(growth/(1e-6*4*pi*R0**3*np.log(2)) - 1) < 1e-5     # logarithmic divergence at s = d

# ---- Monte Carlo: Poisson configurations in a cube; returns K*tau per configuration
def sample(d, n, half, chunks, size, rate, orient=False):
    K, Ks, kk = [], [], None
    for _ in range(chunks):
        owner = np.repeat(np.arange(size), rng.poisson(n*(2*half)**d, size))
        pos = rng.uniform(-half, half, (owner.size, d))
        r2 = np.einsum('ij,ij->i', pos, pos)
        k = rate(r2)
        K.append(np.bincount(owner, k, size))
        if orient:                                    # donor dipole along z
            dip = unit(rng.normal(size=pos.shape))
            kk = dip[:, 2] - 3*pos[:, 2]*np.einsum('ij,ij->i', dip, pos)/r2
            Ks.append(np.bincount(owner, 1.5*kk**2*k, size))
    return np.concatenate(K), (np.concatenate(Ks) if orient else None), kk
def mean_err(x): return x.mean(), x.std()/np.sqrt(x.size)
def check(K, T, F, missing):                          # missing: bound on F from outside the cube
    m, e = mean_err(np.exp(-K*T))
    assert -4*e < m - np.exp(-F) < 4*e + np.exp(-F)*np.expm1(missing)
    return m, e
rate6 = lambda r2: (R0**2/r2)**3
for d in (1, 2):
    K, _, _ = sample(d, dens[d], 5*R0, 4, 40000, rate6)
    for T in (0.01, 0.1, 1.0, 3.0):
        check(K, T, F_pow(dens[d], d, 6, T), T*dens[d]*d*ball(d)*R0**6*(5*R0)**(d-6)/(6-d))
n3 = dens[3]
c0 = n3*ball(3)*R0**3
K3, K3s, kk = sample(3, n3, 6*R0, 10, 3000, rate6, orient=True)
tail = c0/6**3
kabs = 0.5*(1 + np.log(2 + np.sqrt(3))/(2*np.sqrt(3)))
stat = kabs/np.sqrt(2/3)
dd, aa, rr = unit(rng.normal(size=(3, 400000, 3)))
kap = (dd*aa).sum(1) - 3*(dd*rr).sum(1)*(aa*rr).sum(1)
m, e = mean_err(np.abs(kap)); assert abs(m - kabs) < 4*e
m, e = mean_err(kap**2); assert abs(m - 2/3) < 4*e
for T in (0.01, 0.1, 1.0, 3.0):
    check(K3, T, F_pow(n3, 3, 6, T), tail*T)
    check(K3s, T, stat*F_pow(n3, 3, 6, T), tail*T)
mc1, err1 = mean_err(np.exp(-K3))
ms, es = mean_err(np.exp(-K3s)); assert ms - mc1 > 5*(es + err1)
q = 0.5*np.sqrt(pi)*c0
eta = 1 - np.sqrt(pi)*q*erfcx(q)
assert abs(Q(lambda w: 2*w*np.exp(-w*w - 2*q*w), 0, 12) - eta) < 1e-9
eta_mc, eta_err = mean_err(1/(1 + K3))
assert -4*eta_err < eta_mc - eta < 4*eta_err + tail*np.mean((1 + K3)**-2.0)
Kmed = (q/erfcinv(0.5))**2
assert abs(np.mean(K3 < Kmed) - 0.5) < 4*0.5/np.sqrt(K3.size) + 1e-3
# fixed N = 3 in a ball of radius 2 R0: binomial form holds, Poisson form does not
pos = rng.uniform(-2*R0, 2*R0, (1200000, 3)); r2 = (pos**2).sum(1)
r2 = r2[r2 < 4*R0**2][:600000].reshape(-1, 3)
m, e = mean_err(np.exp(-rate6(r2).sum(1)))
frac = F_quad(1/(ball(3)*(2*R0)**3), 3, 6, 1.0, rmax=2*R0)
assert abs(m - (1 - frac)**3) < 4*e and abs(m - np.exp(-3*frac)) > 10*e

# ---- cubic lattice (spacing 1), occupation p, k t = (8/r)^6
p, rt, rc = 0.02, 8.0, 60
ax = np.arange(-rc, rc + 1.0)**2
r2 = (ax[:, None, None] + ax[None, :, None] + ax[None, None, :]).ravel()
r2 = r2[(r2 > 0) & (r2 <= rc**2)]
lat = -np.log1p(p*np.expm1(-(rt**2/r2)**3)).sum() - np.log1p(-p) + p*4*pi*rt**6/(3*rc**3)
lat_rel = lat/(p*ball(3)*rt**3*np.sqrt(pi)) - 1
assert abs(lat_rel - p*(1 - 2**-0.5)) < 0.3*p**2 + 2e-5

# ---- exchange: quadrature, series, logarithmic polynomial
def g_quad(d, z, xmin=0.0):
    f = lambda x: -d*x**(d-1)*np.expm1(-z*np.exp(-x))
    mid = max(np.log(z), xmin + 1.0)
    return Q(f, xmin, mid) + Q(f, mid, mid + 60)
def g_series(d, z):
    z = mp.mpf(z)
    return factorial(d)*mp.fsum((-1)**(m+1)*z**m/(mp.factorial(m)*m**d) for m in range(1, 200))
dgam = [mp.diff(mp.gamma, 1, j) for j in range(4)]
def poly(d, z): return mp.fsum(comb(d, j)*(-1)**j*dgam[j]*mp.log(z)**(d-j) for j in range(d+1))
def P3(lz): return (lz + euler)**3 + pi**2/2*(lz + euler) + 2*zeta3
for d in (1, 2, 3):
    assert abs(g_quad(d, 1e-4)/(factorial(d)*1e-4) - 1) < 1e-4
    for z in (0.1, 2.0, 5.0, 20.0):
        assert abs(g_quad(d, z)/float(g_series(d, z)) - 1) < 1e-8
        assert 0 < (-1)**(d+1)*(g_series(d, z) - poly(d, z)) < factorial(d)*mp.exp(-z)/mp.mpf(z)**d
    assert abs(g_quad(d, 1e9)/float(poly(d, 1e9)) - 1) < 1e-8
for z in (50.0, 1e5, 1e12):
    assert abs(g_quad(3, z)/P3(np.log(z)) - 1) < 1e-8
taux, L, Rx, nx, ax_ = 1e13, 2.0, 25.0, 1e-5, 6.0
gam = 2*Rx/L
pre = nx*ball(3)*(L/2)**3
Fx = lambda T: pre*P3(gam + np.log(T))
Kx, _, _ = sample(3, nx, 2*Rx, 4, 100000, lambda r2: np.exp(gam - 2*np.sqrt(r2)/L))
for T in (1e-6, 1e-3, 1.0, 10.0):
    check(Kx, T, Fx(T), 1e-8)
mcx, errx = mean_err(np.exp(-Kx))
assert abs(mcx - np.exp(-pre*gam**3)) > 10*errx        # bare (ln z)^3 is measurably off
etax = Q(lambda y: np.exp(y - np.exp(y) - Fx(np.exp(y))), np.log(1e-9), 4.0)
etax_mc, etax_err = mean_err(1/(1 + Kx)); assert abs(etax_mc - etax) < 4*etax_err
corex = nx*ball(3)*ax_**3
assert abs(pre*g_quad(3, np.exp(gam)*1e-3, 2*ax_/L) - (Fx(1e-3) - corex)) < 1e-8
slope = np.log(g_quad(3, np.exp(gam + 0.01))/g_quad(3, np.exp(gam - 0.01)))/0.02
assert abs(slope/((3*(gam + euler)**2 + pi**2/2)/P3(gam)) - 1) < 1e-5
assert abs(slope*gam/3 - 1) < 0.05
lz1 = brentq(lambda x: P3(x)/x**3 - 1.01, 10, 1000)

# ---- output
print(f"time unit hbar/Ry = {t_unit:.5e} s; bohr = {bohr*1e9:.6f} nm")
print(f"Foerster: tau = {tau:.0e} hbar/Ry = {tau*t_unit*1e9:.3f} ns, R0 = {R0:.0f} bohr, a = {a:.0f} bohr")
for d in (1, 2, 3):
    print(f"d={d}, s=6: n = {dens[d]:.0e} bohr^-{d}, V_d = {ball(d):.4f}, nV R0^d = {dens[d]*ball(d)*R0**d:.4f}, "
          f"Gamma = {gamma(1-d/6):.4f}, F(T=1) = {F_pow(dens[d], d, 6, 1):.4f}")
for s in (8, 10):
    print(f"d=3, s={s}: d/s = {3/s:.3f}, Gamma = {gamma(1-3/s):.4f}, F(T=1) = {F_pow(n3, 3, s, 1):.4f}")
print(f"n(3D) = {n3/(bohr*100)**3:.3e} cm^-3")
print(f"c = {2*q/np.sqrt(tau):.4e} (hbar/Ry)^-1/2 = {2*q/np.sqrt(tau*t_unit*1e9):.4f} ns^-1/2; q = {q:.4f}")
for T in (0.01, 0.1, 1.0, 3.0):
    F = F_pow(n3, 3, 6, T)
    print(f"T = {T}: F = {F:.4f}, F_core = {F_core(n3, 3, 6, T):.4f}, exp(-F) = {np.exp(-F):.4f}, S = {np.exp(-T-F):.5f}")
print(f"Monte Carlo exp(-F) at T=1: {mc1:.4f} +- {err1:.4f}")
print(f"exp(q^2) erfc(q) = {erfcx(q):.4f}; yield = {eta:.4f}; Monte Carlo {eta_mc:.4f} +- {eta_err:.4f}")
print(f"median K = {Kmed:.4f} /tau; sampled median {np.median(K3):.3f} /tau")
print(f"<|kappa|> = {kabs:.4f}, sqrt(2/3) = {np.sqrt(2/3):.4f}, static factor = {stat:.4f}")
print(f"frozen dipoles T=1: exp(-F) = {np.exp(-stat*2*q):.4f}; Monte Carlo {ms:.4f} +- {es:.4f}")
print(f"core: k(a) = {(R0/a)**6:.0f} /tau, 1/k(a) = {tau*(a/R0)**6:.0f} hbar/Ry = {tau*(a/R0)**6*t_unit*1e15:.1f} fs")
print(f"core: initial rate = {c0*(R0/a)**3:.1f} /tau, nV a^3 = {n3*ball(3)*a**3:.5f}")
print(f"N=3 in ball 2R0, T=1: I/Omega = {frac:.4f}, binomial {(1-frac)**3:.4f}, Poisson {np.exp(-3*frac):.4f}, MC {m:.4f}")
print(f"lattice p = {p}: relative excess {lat_rel:.5f}, first order {p*(1-2**-0.5):.5f}")
print(f"Euler gamma = {euler:.5f}, zeta(3) = {zeta3:.5f}")
print(f"P3 = x^3 + {-3*float(dgam[1]):.4f} x^2 + {3*float(dgam[2]):.4f} x + {-float(dgam[3]):.4f}, x = ln z")
for z in (2.0, 5.0, 20.0):
    print(f"z = {z}: g3 = {float(g_series(3, z)):.6f}, g3-P3 = {float(g_series(3, z)-poly(3, z)):.3e}, bound {6*np.exp(-z)/z**3:.3e}")
print(f"Dexter: tau = {taux:.0e} hbar/Ry = {taux*t_unit*1e3:.4f} ms, L = {L:.0f}, R0 = {Rx:.0f}, a = {ax_:.0f} bohr")
print(f"n = {nx:.0e} bohr^-3, 2R0/L = {gam:.0f}, k0 tau = {np.exp(gam):.4e}, k0 = {np.exp(gam)/taux:.4e} Ry/hbar")
print(f"nV(L/2)^3 = {pre:.4e}, nV R0^3 = {nx*ball(3)*Rx**3:.4f}, nV a^3 = {corex:.5f}")
for T in (1e-6, 1e-3, 1.0, 10.0):
    lz = gam + np.log(T)
    print(f"T = {T:g}: ln z = {lz:.3f}, P3 = {P3(lz):.1f}, F = {Fx(T):.4f}, bare = {pre*lz**3:.4f}, "
          f"ratio {P3(lz)/lz**3:.4f}")
    print(f"   radius (L/2)Lam = {L/2*(lz+euler):.2f} bohr, exp(-F) = {np.exp(-Fx(T)):.4f}, S = {np.exp(-T-Fx(T)):.4e}")
print(f"Monte Carlo exp(-F) at T=1: {mcx:.4f} +- {errx:.4f}; bare law {np.exp(-pre*gam**3):.4f}")
print(f"local exponent at T=1: {slope:.4f}; 3/ln z = {3/gam:.4f}")
print(f"exchange yield = {etax:.4f}; Monte Carlo {etax_mc:.4f} +- {etax_err:.4f}")
print(f"bare (ln z)^3 within 1 percent only for ln z > {lz1:.1f}")
print("all tests passed")
```

It prints:

```
time unit hbar/Ry = 4.83777e-17 s; bohr = 0.052918 nm
Foerster: tau = 1e+08 hbar/Ry = 4.838 ns, R0 = 60 bohr, a = 10 bohr
d=1, s=6: n = 1e-02 bohr^-1, V_d = 2.0000, nV R0^d = 1.2000, Gamma = 1.1288, F(T=1) = 1.3545
d=2, s=6: n = 1e-04 bohr^-2, V_d = 3.1416, nV R0^d = 1.1310, Gamma = 1.3541, F(T=1) = 1.5315
d=3, s=6: n = 1e-06 bohr^-3, V_d = 4.1888, nV R0^d = 0.9048, Gamma = 1.7725, F(T=1) = 1.6037
d=3, s=8: d/s = 0.375, Gamma = 1.4345, F(T=1) = 1.2979
d=3, s=10: d/s = 0.300, Gamma = 1.2981, F(T=1) = 1.1745
n(3D) = 6.748e+18 cm^-3
c = 1.6037e-04 (hbar/Ry)^-1/2 = 0.7291 ns^-1/2; q = 0.8018
T = 0.01: F = 0.1604, F_core = 0.1562, exp(-F) = 0.8518, S = 0.84335
T = 0.1: F = 0.5071, F_core = 0.5029, exp(-F) = 0.6022, S = 0.54491
T = 1.0: F = 1.6037, F_core = 1.5995, exp(-F) = 0.2012, S = 0.07400
T = 3.0: F = 2.7777, F_core = 2.7735, exp(-F) = 0.0622, S = 0.00310
Monte Carlo exp(-F) at T=1: 0.2018 +- 0.0015
exp(q^2) erfc(q) = 0.4885; yield = 0.3058; Monte Carlo 0.3061 +- 0.0014
median K = 2.8265 /tau; sampled median 2.855 /tau
<|kappa|> = 0.6901, sqrt(2/3) = 0.8165, static factor = 0.8452
frozen dipoles T=1: exp(-F) = 0.2578; Monte Carlo 0.2585 +- 0.0016
core: k(a) = 46656 /tau, 1/k(a) = 2143 hbar/Ry = 103.7 fs
core: initial rate = 195.4 /tau, nV a^3 = 0.00419
N=3 in ball 2R0, T=1: I/Omega = 0.2060, binomial 0.5006, Poisson 0.5391, MC 0.5007
lattice p = 0.02: relative excess 0.00592, first order 0.00586
Euler gamma = 0.57722, zeta(3) = 1.20206
P3 = x^3 + 1.7316 x^2 + 5.9343 x + 5.4449, x = ln z
z = 2.0: g3 = 10.744507, g3-P3 = 2.126e-02, bound 1.015e-01
z = 5.0: g3 = 23.650340, g3-P3 = 1.404e-04, bound 3.234e-04
z = 20.0: g3 = 65.648005, g3-P3 = 1.185e-12, bound 1.546e-12
Dexter: tau = 1e+13 hbar/Ry = 0.4838 ms, L = 2, R0 = 25, a = 6 bohr
n = 1e-05 bohr^-3, 2R0/L = 25, k0 tau = 7.2005e+10, k0 = 7.2005e-03 Ry/hbar
nV(L/2)^3 = 4.1888e-05, nV R0^3 = 0.6545, nV a^3 = 0.00905
T = 1e-06: ln z = 11.184, P3 = 1687.5, F = 0.0707, bare = 0.0586, ratio 1.2062
   radius (L/2)Lam = 11.76 bohr, exp(-F) = 0.9318, S = 9.3175e-01
T = 0.001: ln z = 18.092, P3 = 6601.8, F = 0.2765, bare = 0.2481, ratio 1.1148
   radius (L/2)Lam = 18.67 bohr, exp(-F) = 0.7584, S = 7.5765e-01
T = 1: ln z = 25.000, P3 = 16861.1, F = 0.7063, bare = 0.6545, ratio 1.0791
   radius (L/2)Lam = 25.58 bohr, exp(-F) = 0.4935, S = 1.8154e-01
T = 10: ln z = 27.303, P3 = 21810.5, F = 0.9136, bare = 0.8525, ratio 1.0717
   radius (L/2)Lam = 27.88 bohr, exp(-F) = 0.4011, S = 1.8209e-05
Monte Carlo exp(-F) at T=1: 0.4928 +- 0.0007; bare law 0.5197
local exponent at T=1: 0.1167; 3/ln z = 0.1200
exchange yield = 0.5168; Monte Carlo 0.5162 +- 0.0007
bare (ln z)^3 within 1 percent only for ln z > 176.5
all tests passed
```
